# Thickness response of a laterally clamped AlN film

## Problem

An aluminium nitride film of thickness $t=1000$ nm is bonded to a thick wafer. Its polar c-axis is normal to the film and points from the wafer to the free top surface. A voltage $V=10$ V is applied between thin electrodes below and above the film, with the lower one positive, so that the field $E_3=V/t$ points along the polar axis. The film has $e_{33}=1.46$ C/m² and $C_{33}=390$ GPa, where the stiffness is taken at constant field.

1. Suppose that the wafer prevents all lateral strain. By how much does the film thickness change per volt, and what charge does a normal stress produce?
2. How does this response differ from that of a free crystal, and why?
3. A real wafer deforms. How far does the top surface then move?

Parts 2 and 3 need further constants. Rough typical values for the film are $C_{11}=400$, $C_{12}=140$ and $C_{13}=110$ GPa, with $e_{31}=-0.60$ C/m². The wafer is modelled as isotropic, with rough values typical of a stiff semiconductor: Young's modulus $Y=160$ GPa and Poisson ratio $\nu=0.22$. Its shear modulus is $G=Y/[2(1+\nu)]=65.6$ GPa.

Stress $T$ and strain $S$ are positive for tension and extension. Indices 1 and 2 denote the lateral directions, 3 the film normal, and 4 to 6 the shears. The response is taken as linear and slow enough for mechanical equilibrium.

## First estimate by scaling

A piezoelectric constant $e$ turns a field into a stress of size $eE$. A stiffness $C$ resists with a stress of size $CS$. Balancing the two gives $S\sim eE/C$, and hence a thickness change

$$
\delta t = St\sim \frac{e}{C}\,\frac{V}{t}\,t=\frac{e}{C}V .
$$

The thickness drops out: a thinner film sees a larger field, but has less length to stretch. With $e_{33}$ and $C_{33}$ as the representative constants,

$$
\frac{\delta t}{V}\sim\frac{1.46}{390\times10^{9}}\ \text{m/V}\approx 4\ \text{pm/V}.
$$

The units agree, since (C/m²)/(N/m²) = C/N = m/V.

The same reasoning gives a scale for the wafer. The film pulls on it with a lateral force per unit length $N\sim eEt=eV$. A force per length divided by a modulus is a length, so the wafer surface moves by about

$$
\frac{N}{GV}\sim\frac{e_{33}}{G}=\frac{1.46}{65.6\times10^{9}}\ \text{m/V}\approx 22\ \text{pm/V}.
$$

This is larger than the film's own response. Scaling fixes neither the sign nor the numerical factor, so it cannot settle part 3, but it shows that the wafer cannot be dismissed merely because it is stiff and thick.

## Exact solution for the clamped film

For a hexagonal polar crystal with the field along its axis, the stresses and the normal electric displacement are

$$
\begin{aligned}
T_1&=C_{11}S_1+C_{12}S_2+C_{13}S_3-e_{31}E_3,\\
T_2&=C_{12}S_1+C_{11}S_2+C_{13}S_3-e_{31}E_3,\\
T_3&=C_{13}(S_1+S_2)+C_{33}S_3-e_{33}E_3,\\
D_3&=e_{31}(S_1+S_2)+e_{33}S_3+\varepsilon_{33}E_3 .
\end{aligned}
$$

The shear stresses $T_4$ and $T_5$ are proportional to $S_4$ and $S_5$ alone, because there is no lateral field.

Well inside a wide electrode, nothing varies laterally. Equilibrium then requires $T_3$, $T_4$ and $T_5$ to be constant through the film. They vanish at the free top surface, so they vanish throughout, and $S_4=S_5=0$. Clamping sets $S_1=S_2=S_6=0$. The third equation becomes

$$
0=C_{33}S_3-e_{33}E_3 ,
$$

and therefore

$$
\boxed{d_{33,f}\equiv\frac{S_3}{E_3}=\frac{e_{33}}{C_{33}}=3.74\ \text{pm/V}.}
$$

At 10 V the film thickens by $3.744\times10=37.4$ pm, a strain of 37 parts per million. If the polar axis pointed into the wafer, the same voltage would thin the film by the same amount.

For the charge, connect the electrodes together so that $E_3=0$, and apply a normal stress $T_3$ with the lateral strains still zero. Then $S_3=T_3/C_{33}$, and

$$
\frac{D_3}{T_3}=\frac{e_{33}S_3}{T_3}=\frac{e_{33}}{C_{33}}=3.74\ \text{pC/N}.
$$

As long as the lateral strains are zero, one coefficient thus describes both the motion produced by a voltage and the charge produced by a load.

The clamp has to supply a lateral stress. Putting $S_1=S_2=0$ and $S_3=e_{33}E_3/C_{33}$ into the first equation gives

$$
T_1=T_2=\left(\frac{C_{13}e_{33}}{C_{33}}-e_{31}\right)E_3=-e_{31,f}E_3,
\qquad
e_{31,f}=e_{31}-\frac{C_{13}}{C_{33}}e_{33}.
$$

Here $e_{31,f}=-0.60-(110/390)(1.46)=-1.012$ C/m². The stress is tensile:

$$
T_1=1.012\times\frac{10}{1000\times10^{-9}}\ \text{Pa}=10.1\ \text{MPa}.
$$

## Exact solution for the free crystal

Now remove the clamp and set all stresses to zero. By symmetry $S_1=S_2$, so two equations remain:

$$
\begin{aligned}
(C_{11}+C_{12})S_1+C_{13}S_3&=e_{31}E_3,\\
2C_{13}S_1+C_{33}S_3&=e_{33}E_3 .
\end{aligned}
$$

Their determinant is $\Delta=(C_{11}+C_{12})C_{33}-2C_{13}^2$. To find $S_3$, multiply the second equation by $C_{11}+C_{12}$ and subtract $2C_{13}$ times the first. To find $S_1$, multiply the first by $C_{33}$ and subtract $C_{13}$ times the second. The free-crystal coefficients $d_{33}=S_3/E_3$ and $d_{31}=S_1/E_3$ are

$$
d_{33}=\frac{(C_{11}+C_{12})e_{33}-2C_{13}e_{31}}{\Delta},
\qquad
d_{31}=\frac{C_{33}e_{31}-C_{13}e_{33}}{\Delta}.
$$

With moduli in GPa, $\Delta=540\times390-2\times110^2=186400$. The numerators are $540\times1.46+220\times0.60=920.4$ and $-390\times0.60-110\times1.46=-394.6$. This gives $d_{33}=4.94$ pm/V and $d_{31}=-2.12$ pm/V.

The second equilibrium equation, divided by $C_{33}E_3$, links the two situations:

$$
d_{33,f}=d_{33}+2\frac{C_{13}}{C_{33}}d_{31}.
$$

Numerically, $4.938-2(110/390)(2.117)=3.744$ pm/V. The free crystal shrinks laterally as it grows along its axis. The clamp stretches it back to its original width, and this stretching reduces its thickness. The film therefore keeps 76% of the free response.

The numerator of $d_{31}$ equals $C_{33}e_{31,f}$. If $e_{31,f}$ were zero, the free crystal would not try to change its width, the clamp would carry no piezoelectric stress, and the two thickness coefficients would coincide.

The lateral constants matter for the free crystal but not for the ideal film. Raising $C_{11}$ by 10%, lowering $C_{12}$ by 10%, raising $C_{13}$ by 20% and making $e_{31}$ 50% more negative, at fixed $e_{33}$ and $C_{33}$, moves the free coefficient to 5.72 pm/V. The film coefficient stays at 3.74 pm/V.

## The wafer under a narrow electrode

Consider next an electrode much wider than the film thickness but much narrower than the wafer thickness. To leading order in film thickness, the film acts on the wafer as a thin sheet with tension per unit length

$$
N=T_1t=-e_{31,f}V .
$$

Where $N$ varies, the sheet exerts a lateral force. Take a strip of film from $x$ to $x+dx$. The neighbouring film pulls it with a net force $N(x+dx)-N(x)$ per unit length, and the wafer must balance this. The film therefore exerts on the wafer a force per area $\tau=dN/dx$. At the electrode edge, this force points inward when $N$ is positive.

Let $N=N_0\cos kx$, so that $\tau=-kN_0\sin kx$. Measure the depth $z$ downward from the wafer surface, with $u_z$ positive downward. Hooke's law for the isotropic wafer is $\sigma_{ij}=\lambda\theta\delta_{ij}+2G\epsilon_{ij}$, where $\epsilon_{ij}$ is the strain tensor, $\theta=\nabla\cdot\mathbf u$ and $\lambda=2G\nu/(1-2\nu)$. Since $\lambda+G=G/(1-2\nu)$, equilibrium reads

$$
(1-2\nu)\nabla^2\mathbf u+\nabla\theta=0 .
$$

A solution that decays with depth is sought in the form

$$
u_x=(A+Bkz)e^{-kz}\sin kx,\qquad
u_z=(F+Bkz)e^{-kz}\cos kx .
$$

The terms in $z$ cancel from the divergence, leaving $\theta=k(A+B-F)e^{-kz}\cos kx$. The Laplacians are $\nabla^2u_x=-2Bk^2e^{-kz}\sin kx$ and $\nabla^2u_z=-2Bk^2e^{-kz}\cos kx$. Both components of the equilibrium equation then give the same condition:

$$
A+B-F=-2(1-2\nu)B .
$$

The film exerts no normal force on the wafer at this order, so $\sigma_{zz}=\lambda\theta+2G\,\partial_zu_z$ vanishes at $z=0$:

$$
2Gk\left[-2\nu B+B-F\right]=0
\quad\Rightarrow\quad F=(1-2\nu)B .
$$

The previous condition then gives $A=-2(1-\nu)B$. The shear stress at the surface is

$$
\sigma_{xz}=G(\partial_zu_x+\partial_xu_z)=Gk(B-A-F)\sin kx=2GkB\sin kx .
$$

The outward normal of the wafer points along $-z$, so the applied force per area is $\tau=-\sigma_{xz}$. Hence $2GkB=kN_0$, or $B=N_0/(2G)$. At the surface,

$$
u_z=\frac{1-2\nu}{2G}\,N,\qquad
S_1=\partial_xu_x=-\frac{(1-\nu)k}{G}\,N .
$$

The vertical displacement is positive, so the wafer sinks where the film is in tension. Its size does not depend on $k$. A general electrode pattern is a sum of cosines in different lateral directions. The film tension is equal in all lateral directions, so each cosine obeys the same result, and the dip follows $N$ locally. Under a uniform electrode it is

$$
\frac{u_z}{V}=\frac{(1-2\nu)(-e_{31,f})}{2G}
=\frac{0.56\times1.012}{2\times65.6\times10^9}\ \text{m/V}=4.3\ \text{pm/V}.
$$

The upward motion of the top surface, relative to the distant wafer, is the film expansion minus this dip:

$$
3.744-4.320\approx-0.6\ \text{pm/V}.
$$

At 10 V the film is 37 pm thicker, yet in this model its top surface is about 6 pm lower. The negative sign is not robust, because it comes from two nearly equal terms. At fixed $Y$ and fixed film constants, they balance when $(1-2\nu)(1+\nu)=d_{33,f}Y/(-e_{31,f})=0.59$, which gives $\nu\approx0.27$. The firmer conclusion is that the dip and the expansion are comparable for constants of this size.

The lateral strain has a different fate. It is proportional to $k$, and so fades for wide electrodes. Setting $T_3=0$ with $S_1$ retained gives $S_3=(e_{33}E_3-C_{13}S_1)/C_{33}$. The film expansion therefore increases by the fraction

$$
-\frac{C_{13}S_1}{e_{33}E_3}
=\frac{C_{13}(1-\nu)(-e_{31,f})}{G\,e_{33}}\,kt .
$$

At the centre of a disc electrode of radius $a=50$ µm, the value $k=1/a$ applies, which gives $kt=0.02$ and an increase of 1.8%. The lateral strain grows toward the edge, and the increase is about 3.6% at $r=0.8a$. Over the inner part of the electrode the clamped formula thus remains good to a few percent for the film thickness, even though the wafer surface moves appreciably.

A finite-element solution through the depth of the film and wafer, with a cosine-shaped field, tests these leading-order results. At $kt=0.0005$ it gives a film expansion of 3.745 pm/V and a dip of 4.314 pm/V, against 3.744 and 4.320 from the formulas. At $kt=0.02$ it gives 3.81 and 4.08 pm/V. The dip is then about 6% below its thin-film value, so finite film thickness matters more for the dip than for the expansion. Because the top-surface motion is a small difference, it changes much more: it becomes $3.81-4.08\approx-0.3$ pm/V, about half the thin-film value of $-0.6$ pm/V. For the 50 µm disc this value describes the centre only: the net motion shrinks toward the edge and is already slightly positive at $r=0.8a$.

## The opposite limit: an electrode over the whole wafer

If the film and its electrode cover a freely supported wafer, the lateral forces on any vertical cut must sum to zero. The wafer stress integrated over its thickness is therefore $-N$ in each lateral direction. Away from the rim there is no normal stress, so the normal strain in the wafer is $-\nu(\sigma_{xx}+\sigma_{yy})/Y$. Integrating it over the thickness gives a wafer thickness change

$$
\delta h=\frac{2\nu N}{Y},\qquad
\frac{\delta h}{V}=\frac{2\times0.22\times1.012}{160\times10^9}\ \text{m/V}\approx2.8\ \text{pm/V}.
$$

To leading order in the ratio of film to wafer thickness, bending does not alter this result, because only the integral of the stress enters; for a 500 µm wafer, the stretching and bending of the wafer relieve about 2% of $N$. Full coverage is essential: under an electrode much wider than the wafer thickness but far from the rim, the surrounding wafer resists the contraction and $\delta h=\nu(1+\nu)N/Y$, or 1.7 pm/V. The wafer now thickens, and the distance between its bottom face and the film's top face grows by about $3.7+2.8=6.5$ pm/V. Under the narrow electrode, in the limit of a very thick wafer, the bottom face does not respond, and the same distance changes by $-0.6$ pm/V. The film expansion is nearly the same in both cases, so a measured surface displacement needs the electrode geometry before it can be converted into $d_{33,f}$.

## Comparison of the estimate and the solution

For the clamped film, the scaling estimate has the correct numerical factor, equal to one. The reason is that clamping leaves a single nonzero strain, so the balance of $eE$ against $CS$ is the full equilibrium equation. For the free crystal, the lateral strains also enter. With these constants the crystal narrows, which adds to its extension along the axis, and the same estimate is too small: the solution is $4.938/3.744=1.32$ times larger.

For the narrow electrode, scaling gave 22 pm/V, while the solution gives 4.3 pm/V. The reduction has two sources. The elastic problem supplies the factor $(1-2\nu)/2=0.28$, and the lateral constant is smaller than $e_{33}$ by the factor $1.012/1.46=0.69$. Their product is 0.19. Scaling correctly warned that the wafer matters, but finding that the dip nearly cancels the expansion required the solution.

## Relation to a real film

Micrometre-thick c-axis AlN films are used in radio-frequency acoustic devices, and the parameters here are meant to lie in that regime. The assumption that matters most for a displacement measurement is the rigid wafer: for a narrow electrode on a very thick wafer, its failure shifts the top-surface response by about $-4.3$ pm/V in the thin-film limit (about $-4.0$ pm/V at $kt=0.02$). By reciprocity, the charge per force produced by a normal load spread evenly over the same electrode shifts by the same amount, $-4.3$ pC/N. A freely supported wafer of finite thickness $h$ also bends. The film applies a moment per length $M=Nh/2$ under the electrode only, and the plate stiffness is $D=Yh^3/[12(1-\nu^2)]$. In a wide wafer, at distances $r$ from the electrode centre well beyond $h$, plate theory gives a surface slope $Ma^2/(2Dr)=3(1-\nu^2)Na^2/(Yh^2r)$. The electrode therefore sinks relative to a distant support by an amount that grows as $\ln r$. For $a=50$ µm and $h=500$ µm, moving the support ten times farther away, but still well inside the wafer rim, adds $0.18\ln 10\approx0.4$ pm/V, which is not small beside the net motion of $-0.6$ pm/V. A displacement measurement must therefore state its reference point. A crystalline wafer is also elastically anisotropic, which the isotropic model leaves out. Four other effects on the film are small for these numbers:

- Tilting the c-axis by 3° lowers $d_{33,f}$ by 0.8%, using the rough values $C_{44}=120$ GPa and $e_{15}=-0.40$ C/m².
- The attraction between the electrodes produces a pressure $\varepsilon_{33}E_3^2/2$. For a rough relative permittivity of 10, this is 0.03% of the piezoelectric stress $e_{33}E_3$.
- The field of 0.10 MV/cm is 2.5% of a rough breakdown field of 4 MV/cm.
- Warming by 200 K, with a rough stiffness slope of $-50$ ppm/K and $e_{33}$ held fixed, raises $d_{33,f}$ by 1.0%.

Inertia within the film enters at relative order $(2\pi ft/v)^2$, where $v=\sqrt{C_{33}/\rho}$ is the sound speed without piezoelectric stiffening. With a density $\rho$ of roughly 3300 kg/m³, this is $3\times10^{-7}$ at $f=1$ MHz. On a rigid backing the leading relative change of the film expansion is one third of this parameter. The parameter grows as $f^2$ and reaches about 0.3 at 1000 MHz, where the expansion changes by roughly 10%, the static coefficient is no longer accurate and an acoustic-wave calculation is needed. Resonances of the wafer, electrostriction, the temperature dependence of $e_{33}$ and the stiffness of the electrodes are not included. Electrode stiffness barely affects the film expansion, but it can noticeably change the small net motion of the top surface. The numerical output below lists the program's inputs and computed values.

## Computed values

```
e33 (given): 1.46 C/m^2
C33 (given): 390 GPa
C11 (rough): 400 GPa
C12 (rough): 140 GPa
C13 (rough): 110 GPa
C44 (rough): 120 GPa
e31 (rough): -0.60 C/m^2
e15 (rough): -0.40 C/m^2
film thickness: 1000 nm
voltage: 10 V
field: 0.10 MV/cm
clamped film d33f = e33/C33: 3.744 pm/V
d33f from compliance matrices: 3.744 pm/V
direct coefficient D3/T3: 3.744 pC/N
thickness strain: 37.44 ppm
film thickness change: 37.44 pm
e31f: -1.012 C/m^2
lateral film stress: 10.12 MPa
free-crystal d33: 4.938 pm/V
free-crystal d31: -2.117 pm/V
ratio d33f / free d33: 0.758
free d33 after changing lateral constants: 5.724 pm/V
film d33f after the same change: 3.744 pm/V
wafer Young modulus (rough): 160 GPa
wafer Poisson ratio (rough): 0.22
wafer shear modulus: 65.6 GPa
substrate dip per volt, formula: 4.320 pm/V
top-surface motion per volt, formula: -0.577 pm/V
finite-element test, k times thickness: 0.0005
finite-element film expansion: 3.745 pm/V
finite-element substrate dip: 4.314 pm/V
electrode radius a: 50 um
film expansion at k = 1/a, finite elements: 3.806 pm/V
substrate dip at k = 1/a, finite elements: 4.079 pm/V
lateral-strain correction at k = 1/a, formula: 1.81 %
c-axis tilt: 3 degrees
d33f change from tilt: -0.76 %
relative permittivity (rough): 10
electrode attraction / piezoelectric stress: 0.030 %
breakdown field (rough): 4 MV/cm
field / breakdown field: 2.5 %
density (rough): 3260 kg/m^3
drive frequency: 1 MHz
inertia, order of relative effect: 3.3e-07
stiffness slope (rough): -50 ppm/K
warming: 200 K
d33f change from warmer stiffness: 1.01 %
```
